# Bounds on the Logarithmic Slope of Hopping Conductivity: verification in Python

```python
"""
Result under test: for a classical hopping model with detailed balance,
    sigma'(w) = dc + sum_k g_k w^2/(w^2 + lam_k^2),  dc >= 0, g_k >= 0,
so n(w) = d ln sigma' / d ln w obeys 0 <= n <= 2 lam_max^2/(w^2+lam_max^2) < 2.

Symbols: p = equilibrium probabilities of the states; every reversible
transition is listed once, from state 'tail' to state 'head', with equilibrium
flux C (equal in both directions) and carried displacement D (tail to head);
lam = relaxation rates, g = their strengths, w (omega) = angular frequency.
Reduced conductivity is sigma * volume / beta, with unit charge.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq


def modes(p, tail, head, C, D):
    """dc value, strengths and relaxation rates from the symmetrized matrix."""
    size = len(p)
    root = np.sqrt(p)
    H = np.zeros((size, size))
    np.add.at(H, (tail, tail), C / p[tail])
    np.add.at(H, (head, head), C / p[head])
    off = C / (root[tail] * root[head])
    np.add.at(H, (tail, head), -off)
    np.add.at(H, (head, tail), -off)
    drift = np.zeros(size)
    np.add.at(drift, tail, C * D)
    np.add.at(drift, head, -C * D)
    lam, vectors = eigh(H)
    overlap = (vectors.T @ (drift / root)) ** 2
    g = overlap[1:] / lam[1:]          # connected model: one zero mode
    return np.sum(C * D**2) - g.sum(), g, lam[1:]


def mode_sigma(omega, dc, g, lam):
    w2 = np.atleast_1d(omega)[:, None] ** 2
    return dc + np.sum(g * w2 / (w2 + lam**2), axis=1)


def mode_slope(omega, dc, g, lam):
    w2 = np.atleast_1d(omega)[:, None] ** 2
    weight = g * w2 / (w2 + lam**2)
    average = np.sum(weight * 2 * lam**2 / (w2 + lam**2), axis=1)
    return average / (dc + weight.sum(axis=1))


def master_sigma(omega, p, tail, head, C, D):
    """Real conductivity from the unsymmetrized master equation."""
    size = len(p)
    K = np.zeros((size, size))
    np.add.at(K, (head, tail), C / p[tail])
    np.add.at(K, (tail, head), C / p[head])
    K -= np.diag(K.sum(axis=0))
    pv = np.zeros(size)
    np.add.at(pv, tail, C * D)
    np.add.at(pv, head, -C * D)
    response = np.linalg.solve(1j * omega * np.eye(size) - K, pv)
    return np.sum(C * D**2) - ((pv / p) @ response).real


def measured_slope(omega, model, h=0.01):
    up = master_sigma(omega * np.exp(h), *model)
    down = master_sigma(omega * np.exp(-h), *model)
    return np.log(up / down) / (2 * h)


rng = np.random.default_rng(7)

# ---- two interacting carriers on a ring, driven in real time ----
sites = 6
states = list(itertools.combinations(range(sites), 2))
index = {s: k for k, s in enumerate(states)}
site_energy = rng.uniform(0, 1, sites)
barrier = rng.uniform(0, 1.5, sites)
energy = np.array([site_energy[i] + site_energy[j]
                   + (1.0 if (j - i) in (1, sites - 1) else 0.0)
                   for i, j in states])
p = np.exp(-energy)
p /= p.sum()
tail, head, C = [], [], []
for s in states:
    for i in s:
        nxt = (i + 1) % sites
        if nxt not in s:
            other = s[0] if s[1] == i else s[1]
            a, b = index[s], index[tuple(sorted((other, nxt)))]
            tail.append(a)
            head.append(b)
            C.append(p[a] * np.exp(-barrier[i] - (energy[b] - energy[a]) / 2))
tail, head, C = np.array(tail), np.array(head), np.array(C)
D = np.ones(len(C))
pair_model = (p, tail, head, C, D)
pair = modes(*pair_model)
split = rng.uniform(0, 1, len(C))
incidence = np.zeros((len(p), len(C)))
incidence[tail, np.arange(len(C))] = -1
incidence[head, np.arange(len(C))] = 1
forward, backward = C / p[tail], C / p[head]


def flux(P, field):
    return (forward * np.exp(split * field * D) * P[tail]
            - backward * np.exp(-(1 - split) * field * D) * P[head])


def driven_sigma(omega, amplitude=0.01):
    period = 2 * np.pi / omega
    steps = int(np.ceil(period / 0.01))
    dt = period / steps
    cycles = int(np.ceil(16 / pair[2][0] / period)) + 1
    P, total = p.copy(), 0.0
    for k in range(cycles * steps):
        t = k * dt
        e0, e1, e2 = amplitude * np.cos(omega * (t + np.array([0, dt / 2, dt])))
        f0 = flux(P, e0)
        if k >= (cycles - 1) * steps:
            total += (D @ f0) * np.cos(omega * t)
        k1 = incidence @ f0
        k2 = incidence @ flux(P + dt / 2 * k1, e1)
        k3 = incidence @ flux(P + dt / 2 * k2, e1)
        k4 = incidence @ flux(P + dt * k3, e2)
        P = P + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return 2 * total / steps / amplitude


print("Two interacting carriers on a 6-site ring (reduced units)")
for omega in (0.2, 1.0, 5.0):
    driven = driven_sigma(omega)
    formula = mode_sigma(omega, *pair)[0]
    # finite field amplitude and time step limit the agreement
    assert abs(driven / formula - 1) < 2e-4
    print(f" w={omega:.1f}: sigma' driven {driven:.6f}, modes {formula:.6f},"
          f" slope {mode_slope(omega, *pair)[0]:.4f}")

# ---- dc term: least dissipation, and resistors in series ----
design = np.sqrt(C)[:, None] * incidence.T
target = -np.sqrt(C) * D
best = np.linalg.lstsq(design, target, rcond=None)[0]
least = np.sum((design @ best - target) ** 2)
assert abs(least / pair[0] - 1) < 1e-9
print(f" dc: modes {pair[0]:.6f}, least dissipation {least:.6f}")
ring = np.arange(7)
ring_p = rng.dirichlet(np.full(7, 5.0))
ring_C, ring_D = rng.uniform(0.1, 1, 7), rng.uniform(0.5, 1.5, 7)
ring_dc = modes(ring_p, ring, (ring + 1) % 7, ring_C, ring_D)[0]
series = ring_D.sum() ** 2 / np.sum(1 / ring_C)
assert abs(ring_dc / series - 1) < 1e-9
print(f" one carrier, 7-site ring dc: modes {ring_dc:.6f}, series {series:.6f}")

# ---- bounds on random reversible models, slopes by finite differences ----
links = np.array(list(itertools.combinations(range(6), 2)))
extremes = {True: [], False: []}
for trial in range(200):
    level = rng.uniform(0, 1.5, 6)
    prob = np.exp(-level) / np.exp(-level).sum()
    conduct = np.exp(-rng.uniform(0, 3, len(links))) / 6
    has_dc = trial % 2 == 0
    position = rng.normal(size=6)
    shift = (rng.normal(size=len(links)) if has_dc
             else position[links[:, 1]] - position[links[:, 0]])
    model = (prob, links[:, 0], links[:, 1], conduct, shift)
    lam = modes(*model)[2]
    for omega in np.geomspace(0.1 * lam[0], 100 * lam[-1], 15):
        n = measured_slope(omega, model)
        ceiling = 2 * lam[-1] ** 2 / (omega**2 + lam[-1] ** 2)
        # margins cover the finite-difference step and cancellation
        assert -1e-6 < n < ceiling + 1e-4
        extremes[has_dc].append(n)
print("Slopes in 200 random reversible models, 15 frequencies each")
for has_dc, label in ((True, "with dc path"), (False, "no dc path")):
    print(f" {label}: min {min(extremes[has_dc]):.2e},"
          f" max {max(extremes[has_dc]):.4f}")

# ---- detailed balance removed: one-way ring, one charge-carrying hop ----
N = 12
K = np.roll(np.eye(N), 1, axis=0) - np.eye(N)
source = np.zeros(N)
source[0], source[1] = -0.5 / N, 0.5 / N
grid = np.geomspace(0.01, 10, 1201)
one_way = np.array([0.5 / N + np.linalg.solve(1j * w * np.eye(N) - K, source)[0].real
                    for w in grid])
bad = np.gradient(np.log(one_way), np.log(grid))
assert bad.min() < -0.1 and bad.max() > 2.1
print("One-way driven 12-site ring (unit hop rate), bounds broken")
print(f" finite differences on this grid: min slope {bad.min():.3f} at w={grid[bad.argmin()]:.3f},"
      f" max slope {bad.max():.3f} at w={grid[bad.argmax()]:.3f}")

# ---- sodium ions in a silica-rich glass, rough typical values ----
T, hop, attempt, density = 500.0, 0.3e-9, 1e13, 5e26
low, high, spread, permittivity, thickness = 0.7, 1.3, 0.05, 4.0, 1e-3
e, kT = const.e, const.k * T
kT_eV = kT / e
edge = 8
scale = density * e**2 * hop**2 / kT / 100     # reduced value (1/s) to S/cm


def lattice(seed, cut=False):
    gen = np.random.default_rng(seed)
    label = np.arange(edge**3).reshape(edge, edge, edge)
    boltz = np.exp(-gen.normal(0, spread, edge**3) / kT_eV)
    start = np.tile(label.ravel(), 3)
    end = np.concatenate([np.roll(label, -1, axis=k).ravel() for k in range(3)])
    saddle = gen.uniform(low, high, 3 * edge**3)
    conduct = attempt * np.exp(-saddle / kT_eV) / boltz.sum()
    shift = np.repeat([1.0, 0.0, 0.0], edge**3)
    keep = np.ones(len(start), bool)
    if cut:
        keep[:edge**3] = (label // edge**2 != edge - 1).ravel()
    return (boltz / boltz.sum(), start[keep], end[keep], conduct[keep], shift[keep])


glass_model = lattice(1)
glass, blocked = modes(*glass_model), modes(*lattice(1, cut=True))
plateau = glass[0] + glass[1].sum()
assert glass[0] > 0
assert abs(blocked[0]) < 1e-9 * blocked[1].sum()
for f in (1e3, 1e4, 1e5):
    w = 2 * np.pi * f
    assert abs(measured_slope(w, glass_model) - mode_slope(w, *glass)[0]) < 1e-4
print("Sodium ions in silica-rich glass, rough typical inputs")
print(f" T {T:.0f} K, kT {kT_eV:.5f} eV, hop {hop*1e9:.1f} nm,"
      f" attempt {attempt/1e12:.0f} THz")
print(f" saddles {low} to {high} eV, site spread {spread} eV,"
      f" density {density/1e6:.1e} cm^-3")
print(f" lattice {edge}x{edge}x{edge}, relaxation rates {glass[2][0]:.3e}"
      f" to {glass[2][-1]:.3e} 1/s")
print(f" dc {glass[0]*scale:.3e} S/cm, plateau {plateau*scale:.3e} S/cm")
print(" f (Hz) | sigma' (S/cm) | slope | ceiling | slope with dc path cut")
for f in (0.1, 10, 1e2, 1e3, 1e4, 1e5, 1e6, 1e7):
    w = 2 * np.pi * f
    n, n_cut = mode_slope(w, *glass)[0], mode_slope(w, *blocked)[0]
    top = 2 * glass[2][-1] ** 2 / (w**2 + glass[2][-1] ** 2)
    print(f" {f:.1e} | {mode_sigma(w, *glass)[0]*scale:.4e} | {n:.6f}"
          f" | {top:.6f} | {n_cut:.6f}")
assert mode_slope(2 * np.pi * 0.1, *blocked)[0] > 1.9
sweep = np.geomspace(1, 1e8, 161)
decade = mode_sigma(2 * np.pi * sweep, *glass)
growth = decade[20:] / decade[:-20]            # 20 grid intervals per decade
assert growth.min() > 1 - 1e-12 and growth.max() < 100
curve = mode_slope(2 * np.pi * sweep, *glass)
print(f" peak slope {curve.max():.4f} at {sweep[curve.argmax()]:.2e} Hz,"
      f" largest growth per decade {growth.max():.3f}")
samples = [modes(*lattice(seed)) for seed in range(2, 6)]
peaks = [mode_slope(2 * np.pi * sweep, *s).max() for s in samples]
dcs = [s[0] * scale for s in samples]
print(f" four other samples: peak slope {min(peaks):.4f} to {max(peaks):.4f},"
      f" dc {min(dcs):.2e} to {max(dcs):.2e} S/cm")

# ---- size of what the glass example neglects ----
spacing = density ** (-1 / 3)
coulomb = e / (4 * np.pi * const.epsilon_0 * permittivity * spacing)
occupancy = density * hop**3
fullest = occupancy * edge**3 * glass_model[0].max()
wigner = (const.h * attempt / kT) ** 2 / 24
x = brentq(lambda y: np.sinh(y) / y - 1.01, 0.01, 1)
field = 2 * kT * x / (e * hop)
electrode = (glass[0] * scale * 100 * 2 * hop
             / (2 * np.pi * const.epsilon_0 * permittivity * thickness))
mass, w0 = 22.99 * const.atomic_mass, 2 * np.pi * attempt
damping = w0 / 2


def vibration(f):
    w = 2 * np.pi * f
    return (density * e**2 / mass * w**2 * damping
            / ((w0**2 - w**2) ** 2 + (w * damping) ** 2) / 100)


crossing = np.exp(brentq(lambda y: np.log(vibration(np.exp(y)) / (plateau * scale)),
                         np.log(1e6), np.log(attempt)))
vib_slope = np.log(vibration(2.02 * attempt) / vibration(1.98 * attempt)) \
    / np.log(2.02 / 1.98)
assert vib_slope < 0
print("Neglected in the glass example")
print(f" Coulomb energy at mean spacing {spacing*1e9:.2f} nm, relative"
      f" permittivity {permittivity:.0f}: {coulomb:.3f} eV = {coulomb/kT_eV:.1f} kT")
print(f" site occupancy: mean {occupancy:.4f}, fullest site without exclusion {fullest:.3f}")
print(f" tunnelling (Wigner, barrier frequency = attempt frequency) raises rates by {100*wigner:.1f} %")
print(f" static field for 1 % nonlinearity of one hop, equal split (lower for the whole lattice): {field/1e8:.3f} MV/cm")
print(f" blocking electrodes, {thickness*1e3:.0f} mm sample, layers one hop"
      f" thick: below about {electrode:.1e} Hz")
print(f" vibration (damping = half its angular frequency) equals plateau"
      f" at {crossing:.2e} Hz")
print(f" slope of vibrational absorption at twice the attempt frequency:"
      f" {vib_slope:.2f}")
print("all assertions hold")
```

Running it gives:

```
Two interacting carriers on a 6-site ring (reduced units)
 w=0.2: sigma' driven 0.780711, modes 0.780708, slope 0.0239
 w=1.0: sigma' driven 0.860062, modes 0.860060, slope 0.0769
 w=5.0: sigma' driven 0.938914, modes 0.938910, slope 0.0263
 dc: modes 0.770493, least dissipation 0.770493
 one carrier, 7-site ring dc: modes 2.733712, series 2.733712
Slopes in 200 random reversible models, 15 frequencies each
 with dc path: min 4.53e-06, max 0.7486
 no dc path: min 1.32e-05, max 1.9973
One-way driven 12-site ring (unit hop rate), bounds broken
 finite differences on this grid: min slope -11.525 at w=0.367, max slope 19.398 at w=0.419
Sodium ions in silica-rich glass, rough typical inputs
 T 500 K, kT 0.04309 eV, hop 0.3 nm, attempt 10 THz
 saddles 0.7 to 1.3 eV, site spread 0.05 eV, density 5.0e+20 cm^-3
 lattice 8x8x8, relaxation rates 2.862e+01 to 1.545e+07 1/s
 dc 4.601e-09 S/cm, plateau 4.990e-08 S/cm
 f (Hz) | sigma' (S/cm) | slope | ceiling | slope with dc path cut
 1.0e-01 | 4.6009e-09 | 0.000000 | 2.000000 | 1.999650
 1.0e+01 | 4.6052e-09 | 0.001656 | 2.000000 | 1.644730
 1.0e+02 | 4.7206e-09 | 0.033291 | 2.000000 | 0.662490
 1.0e+03 | 6.1659e-09 | 0.214770 | 2.000000 | 0.285339
 1.0e+04 | 1.2318e-08 | 0.401447 | 1.999967 | 0.446862
 1.0e+05 | 3.0436e-08 | 0.321074 | 1.996699 | 0.317311
 1.0e+06 | 4.6570e-08 | 0.083589 | 1.716268 | 0.089612
 1.0e+07 | 4.9824e-08 | 0.002890 | 0.114077 | 0.002636
 peak slope 0.4080 at 3.16e+04 Hz, largest growth per decade 2.512
 four other samples: peak slope 0.2939 to 0.4247, dc 4.17e-09 to 6.68e-09 S/cm
Neglected in the glass example
 Coulomb energy at mean spacing 1.26 nm, relative permittivity 4: 0.286 eV = 6.6 kT
 site occupancy: mean 0.0135, fullest site without exclusion 0.170
 tunnelling (Wigner, barrier frequency = attempt frequency) raises rates by 3.8 %
 static field for 1 % nonlinearity of one hop, equal split (lower for the whole lattice): 0.703 MV/cm
 blocking electrodes, 1 mm sample, layers one hop thick: below about 1.2e-03 Hz
 vibration (damping = half its angular frequency) equals plateau at 1.37e+10 Hz
 slope of vibrational absorption at twice the attempt frequency: -3.00
all assertions hold
```
